# Why an arsenic layer closes the dangling bonds of silicon (111)

## Definitions and conventions

The ideal Si(111) surface is a bulk crystal cut so that each outermost atom keeps three neighbours, all in the layer below. The bonds to them are its back bonds. The fourth orbital points out of the surface and has no partner: it is the dangling bond. "Half-filled" means that this orbital holds one electron, although it can hold two of opposite spin. When it holds two and takes part in no bond, the pair is called a lone pair.

Arsenic termination means that every outermost silicon atom is replaced by one arsenic atom in the same threefold site. The surface is taken as neutral, bare, and free of vacancies and steps. The repeat unit is that of the ideal crystal plane, the 1x1 cell. Real clean Si(111) rearranges; its stable form has a larger, 7x7 cell with fewer dangling bonds per area. The ideal silicon surface therefore serves here only as a reference.

With cubic lattice constant $a$, outermost atoms are $a/\sqrt2$ apart on a triangular lattice. The cell area is the product of two such sides and $\sin 60^\circ$:

$$A=\frac{\sqrt3}{2}\left(\frac{a}{\sqrt2}\right)^2=\frac{\sqrt3}{4}a^2 .$$

Each cell holds one outermost atom, so their density is

$$N=\frac1A=\frac{4}{\sqrt3\,a^2}.$$

For $a=0.5431$ nm this gives $A=0.1277$ nm² and $N=7.83\times10^{14}$ cm⁻². An ideal silicon face would carry that many half-filled orbitals.

## What happens: the electron count

A two-electron bond between neighbours is counted as one electron from each. A surface atom with $V$ valence electrons spends three on its back bonds and keeps

$$n=V-3$$

for the outward orbital. Silicon has $V=4$, hence $n=1$. Arsenic has $V=5$, hence $n=2$. The extra electron comes with the arsenic atom, whose core (the nucleus with its inner electrons) carries one more positive charge than that of silicon, so the surface stays neutral.

Hydrogen reaches a closed shell differently. It leaves the silicon atom in place and brings one electron and one orbital, which turn the dangling bond into a Si–H bond. Arsenic forms no fourth bond; it fills the orbital that is already there.

The same count shows why the group of the periodic table matters. An atom with $V=3$ would leave the outward orbital empty, which is also a closed shell but one that can accept electrons. An atom with $V=6$ would have three electrons for an orbital that holds two, and the third would have to go elsewhere.

### The same count for a crystal

Electrons in a crystal occupy bands, so the local count must be checked against band filling. Take a slab of $L$ layers, $L$ even, with two equal faces and one atom per layer in each cell. Going down through the slab, successive layers are joined alternately by three bonds and by one bond per cell. The sequence starts and ends with three, so there are $L/2$ triple connections and $L/2-1$ single ones:

$$N_{\rm bonds}=3\,\frac L2+\left(\frac L2-1\right)=2L-1 .$$

These bonds take $2(2L-1)=4L-2$ electrons. A slab made of silicon alone has $4L$ electrons, which leaves

$$4L-(4L-2)=2,$$

or one per face. With arsenic on both faces the total is

$$4(L-2)+2\times5=4L+2,$$

which leaves four, or two per face.

Each band holds two electrons per cell. The two faces together supply two surface bands. In the silicon slab these bands have room for four electrons and receive two. In a thick slab the faces hardly influence each other, so the two bands nearly coincide and each is half full. Within band theory without magnetism or rearrangement of the atoms, such a surface is metallic. In the arsenic slab both surface bands can be full, and $2L+1$ bands are occupied in all. For $L=20$ the totals are 80 and 82 electrons, and 82 electrons fill 41 bands.

The count permits a gap but does not guarantee one. The next band must also lie higher in energy, and that depends on the energy levels.

## Why: the extra electron and the deeper level

Replacing silicon by arsenic changes two things: it adds an electron, and its larger core charge lowers the orbital energies. A tight-binding model can switch each change on alone. Every atom has one $s$, three $p$ and one excited $s^*$ orbital, coupled to nearest neighbours, with parameters rounded from the usual silicon set. The silicon levels are $E_s=-4.2$ eV and $E_p=1.7$ eV, measured from the bulk valence-band edge. Arsenic is represented by round shifts of $-4$ eV for $s$ and $-2$ eV for $p$ and $s^*$. All atoms stay at ideal positions.

The energy of the outward orbital can be estimated from the hybrid $h=\tfrac12(s+\sqrt3\,p_z)$. The $s$ and $p_z$ orbitals of one atom are not coupled to each other, so

$$E_h=\langle h|H|h\rangle=\frac{E_s+3E_p}{4}.$$

For silicon, $E_h=(-4.2+5.1)/4\approx0.2$ eV, inside the model's bulk gap of 1.13 eV. For arsenic the levels are $-8.2$ and $-0.3$ eV, so $E_h=(-8.2-0.9)/4\approx-2.3$ eV, well below the valence edge. Coupling to the back bonds spreads and moves these values, but the direction is clear: the filled orbital is drawn out of the gap.

For $m$ filled bands, the slab gap is

$$E_{\rm gap}=\min_{\mathbf k}E_{m+1}(\mathbf k)-\max_{\mathbf k}E_m(\mathbf k).$$

A negative value means that the bands overlap and the slab is metallic. The four combinations, on 36 wave vectors, are:

| Surface levels | Electrons | Gap (eV) |
|---|---:|---:|
| silicon | 80 | −0.88 |
| silicon | 82 | 0.05 |
| arsenic | 80 | −1.61 |
| arsenic | 82 | 0.95 |

Lowering the levels without adding electrons leaves a metal. Adding electrons without lowering the levels fills the surface bands, but their top then lies 1.14 eV above the bulk valence edge, level with the conduction edge. The remaining 0.05 eV is not a secure gap: it falls to 0.03 eV on a 30×30 mesh of wave vectors and to about 0.02 eV in a slab of 36 layers. The finite thickness of the slab raises its lowest conduction states, whereas in a thick crystal they begin at the bulk edge of 1.13 eV, which leaves practically no gap. With both changes the gap is 0.95 eV and the highest filled state lies 0.06 eV above the bulk valence edge; in a thicker slab of 36 layers these values become 0.97 and 0.04 eV. The lowest empty state, at 1.01 eV, sits mainly in the outer layers and lies 0.12 eV below the bulk conduction edge. In this model the surface therefore has no half-filled band, but an empty surface state remains near the top of the gap.

The two changes therefore have different tasks. The electron makes the filled shell possible. The deeper level holds that shell near or below the valence edge, where it does not act as a filled trap in the middle of the gap.

The occupation of the fixed hybrid $h$ rises from 0.95 electrons on silicon to 1.70 on arsenic. The silicon value is for the lowest 40 bands filled at every wave vector; with a common Fermi level, as suits a metallic slab, it is 0.98. It does not reach 2 because $h$ is not itself an eigenstate. The coupling between $h$ and a back-bond hybrid $h_i=\tfrac12(s+\sqrt3\,p_i)$ on the same atom follows from the angle between them, for which $\langle p_z|p_i\rangle=-1/3$:

$$\langle h|H|h_i\rangle=\frac{E_s}{4}+\frac34\left(-\frac13\right)E_p=\frac{E_s-E_p}{4}.$$

This is about $-1.5$ eV for silicon and $-2.0$ eV for arsenic. It mixes the outward hybrid with bonding and antibonding states, and the part mixed into empty states is missing from the occupation. Direct coupling of $h$ to the neighbouring atoms matters as well: with the same-atom coupling switched off, the occupation on arsenic rises only to 1.85, and it reaches 2 when both couplings are removed. The two effects do not simply add: removing only the direct coupling lowers the occupation to 1.63.

## The lone pair in a cluster

A second description starts from molecules cut out of the surface: a central atom X bound to three SiH₃ groups, with X = Si or As. The three silicon neighbours stay at their crystal positions, and hydrogen atoms replace the rest of the crystal. These hydrogens end the cluster and do not touch the central atom. The method is Hartree–Fock in a small basis (def2-SVP, with 6-31G on hydrogen). It leaves out electron correlation, and the small basis adds an error of its own, so the lengths, energies, spin populations and orbital shares below are indicative.

In the silicon cluster, the central atom carries an unpaired spin of 0.94 electrons. This is the half-filled dangling bond.

The arsenic cluster has $5+3\times4+9=26$ valence electrons, which fill 13 orbitals: nine Si–H bonds, three As–Si bonds and one orbital more. To find where that last orbital lies without choosing a picture beforehand, let $P_{\rm As}$ project onto the orthogonalized basis functions of arsenic, and form the matrix

$$P_{ij}=\langle i|P_{\rm As}|j\rangle$$

among the 13 occupied orbitals. Its eigenvalues are the fractions of the corresponding orbitals that sit on arsenic. They do not change when the occupied orbitals are mixed among themselves. A lone pair should give a value near 1, a shared bond a value near one half, and a distant bond a value near 0.

The result is 0.93, then 0.57, 0.55 and 0.55, and at most 0.01 for the others. There is thus one lone pair and a set of three back-bond orbitals. With two electrons in each, the four leading orbitals place

$$2(0.93+0.57+0.55+0.55)=5.2$$

electrons on arsenic, close to the five of the neutral atom. The shares depend on the basis: with def2-TZVP on arsenic they are 0.93, 0.58, 0.58 and 0.57, at most 0.02 for the others, and the total becomes 5.3. The centre of the lone-pair orbital lies 0.055 nm outside the nucleus, on the vacuum side.

Two electrons in one region could in principle prefer to separate with opposite spins. A calculation started from such a spin-separated state returned to the closed shell, with $\langle S^2\rangle=0.0000$. Within Hartree–Fock, that start reveals no hidden pair of half-filled orbitals.

The geometry fits the same picture. The energy is lowest with arsenic 0.096 nm above the plane of its neighbours, compared with 0.078 nm for silicon in the ideal crystal. The As–Si length is 0.242 nm and the angle between back bonds is 105°, less than the tetrahedral 109.5°. The neighbours were held fixed, so this is a partial relaxation.

## Why hydrogen is not needed

The gain from attaching a hydrogen atom to centre X is

$$E_b=E({\rm X})+E({\rm H})-E({\rm XH}),$$

where a positive value means that the atom is bound. For silicon, the seven electrons around the centre (three bonds and one single electron) become eight, and a normal bond forms. For arsenic, three bonds and a lone pair already make eight. A ninth electron has no bonding orbital left near the centre and must enter one of antibonding character.

The cluster values are $E_b=2.96$ eV for silicon and $-1.82$ eV for arsenic. They come from the small basis without correlation and have not been converged, so the contrast matters more than the digits. The hydrogen was placed at chosen distances of 0.148 nm from silicon and 0.152 nm from arsenic, and the rest of each cluster was held fixed. The second number therefore says that, within Hartree–Fock, a normal-length As–H bond on top of the lone pair is unfavourable in this geometry. It does not exclude weak attraction at a larger distance, or a reaction in which hydrogen breaks an As–Si bond.

The contrast has a practical side. Where arsenic is missing and a silicon dangling bond remains, hydrogen can still bind to it. In this model, hydrogen can thus close the silicon dangling bonds left in the layer, while a normal As–H bond on top of a lone pair is unfavourable. This does not show that an anneal leaves the layer intact. A rough estimate with unrelaxed fragments gives an energy change of only about −0.3 to −0.1 eV when a hydrogen atom breaks an As–Si bond and forms an As–H bond in its place, so this damage cannot be ruled out on energy grounds.

## Why the outermost site matters

Suppose the arsenic sits one layer deeper. It then has four silicon neighbours and spends four electrons on bonds. The fifth can move to the dangling bond of the silicon atom above, which would then hold $1+1=2$. The total is again 82 electrons, so counting alone would also permit a closed shell here, with a negative silicon atom above a positive arsenic atom.

With the chosen level shifts, the slab model does not produce that closed shell. For arsenic one layer deeper, the bands overlap by 0.75 eV, and the outward silicon hybrid holds 1.18 electrons when the lowest 41 bands are filled at every wave vector. That is only 0.23 more than on the plain silicon slab. With a common Fermi level in both slabs the occupations are about 1.06 and 0.98, a difference below 0.1. Either way, most of the extra electron does not go into this hybrid. The outcome depends on the size of the shifts: at a quarter of the chosen values a gap of about 0.1 eV remains (0.10 eV on 36 wave vectors, 0.09 eV on a finer mesh), while at half of them the bands already overlap.

The chosen shifts are in fact too strong for arsenic with four silicon neighbours. In a bulk cell of 216 atoms with one arsenic atom, they put the donor level about 0.76 eV below the conduction edge, whereas the real level lies only about 0.05 eV below it. At a quarter of the shifts this cell resolves no bound level: the lowest state lies 0.01 eV above the bulk edge and 0.02 eV below the lowest empty level of the pure cell. The model also omits the long-range Coulomb attraction that supplies much of the real binding, so the comparison is only rough. The model therefore does not settle whether a real layer of deeper arsenic is metallic. It shows a more general point: the right number of electrons is not sufficient for passivation, because the energy levels must also allow a gap.

The energy also favours the outer site. If the levels of one atom are shifted by small amounts $\Delta_s$ and $\Delta_p$, first-order perturbation theory gives a change in band energy of

$$\delta E=\Delta_s n_s+\Delta_p n_p ,$$

where $n_s$ and $n_p$ are the electron numbers on that atom before the shift. A lowered level gains most where most electrons already sit. With 82 electrons, the simple count puts five on an outermost atom and four on an atom one layer deeper; the slab model gives a smaller contrast of the same sign, 4.73 against 4.27.

With the full shifts, the band energy is 1.09 eV per arsenic atom lower for the outer site. Two reservations apply. The deeper case was also filled band by band; since its bands overlap, a common Fermi level lowers its energy and reduces the difference to about 1.0 eV. The model also keeps the levels fixed when charge moves, and omits the electrostatic energy and the relaxation of the atoms. At a quarter of the shifts, with a common Fermi level, the outer site is still favoured, by about 0.4 eV. The model thus supports the outer site but does not give a segregation energy.

## How large the effect is in a gate stack

Let a fraction $f$ of the arsenic sites be occupied by silicon instead. The density of remaining dangling bonds is $fN$. For a chosen $f=0.001$,

$$fN=0.001\times7.83\times10^{14}=7.83\times10^{11}\ {\rm cm^{-2}}.$$

The gate capacitance per area for an equivalent oxide thickness $t$ is $C=3.9\,\varepsilon_0/t$, where 3.9 is the relative permittivity of SiO₂. For $t=1$ nm, $C=3.45$ µF/cm². If each remaining bond holds one elementary charge of the same sign, the voltage shift has the magnitude

$$|\Delta V|=\frac{q f N}{C}
=\frac{1.602\times10^{-19}\times7.83\times10^{11}}{3.45\times10^{-6}}\ {\rm V}
\approx 36\ {\rm mV}.$$

Positive interface charge moves the curve towards negative gate voltage, and negative charge moves it the other way. The shift is proportional to both $f$ and $t$: at $t=2$ nm the same defects give about 73 mV.

Read backwards, the relation sets a coverage target. To keep the shift below 10 mV at $t=1$ nm, the missing fraction must stay below

$$f=0.001\times\frac{10}{36.3}\approx2.8\times10^{-4}.$$

This assumes the worst case, one charge on every defect. A dangling bond can be positive, neutral or negative according to the Fermi level, so the actual shift can be smaller and can vary with gate voltage.

Arsenic that leaves the surface causes a second problem, because inside silicon it is a donor. If 1% of the layer spreads evenly through 10 nm, the donor density is

$$\frac{0.01\times7.83\times10^{14}\ {\rm cm^{-2}}}{10^{-6}\ {\rm cm}}
=7.83\times10^{18}\ {\rm cm^{-3}}.$$

This is heavy doping, far above the level of a lightly doped channel. If silicon takes the vacated sites, the same loss leaves ten times the dangling bonds of the example above, and the worst-case shift from these bonds alone becomes about 0.36 V. The charge of the ionized arsenic donors is not included; it can add to this shift or partly cancel it, depending on the sign of the charge on the bonds.

### Comparison with real stacks

An equivalent thickness near 1 nm is typical of scaled high-k stacks. A residual density of $7.8\times10^{11}$ cm⁻² is high: a good hydrogen-annealed SiO₂ interface has a trap density of very roughly $10^{10}$ cm⁻² per eV. To bring the number of dangling bonds down to $10^{10}$ cm⁻², the missing fraction would have to be about $1.3\times10^{-5}$. Arsenic-terminated Si(111) is a real surface that keeps the 1x1 cell, but much silicon logic is built on (001) faces, where the bonding differs and this count cannot be carried over unchanged. The assumption most at risk in a device is that of a complete, bare layer. Steps and lost arsenic move the result in proportion to $f$, as the change from 36 mV to 0.36 V shows.

The oxide raises a separate question. A lone pair is not a half-filled orbital, but it can still donate electrons to an oxygen or metal atom. In the cluster, Hartree–Fock gives a binding energy of 0.06 eV for an oxygen atom placed 0.165 nm above arsenic. This value is not converged: with the larger def2-TZVP basis on arsenic and oxygen it rises to about 0.5 eV. The small number must not be read as resistance to oxidation. Forming the bond pairs electrons that are unpaired in the free oxygen atom, and Hartree–Fock omits much of the energy gained by pairing. Adding correlation by second-order perturbation theory (MP2) raises the binding energy to about 2.6 eV in the small basis and to about 3.4 eV with the larger basis on arsenic and oxygen. The exact value is therefore not settled, but the lone pair can bind oxygen strongly. Molecules with three-bonded arsenic are known to form stable arsenic–oxygen bonds. Whether the layer survives oxide growth needs a correlated calculation of the whole interface or an experiment.

## What to do about it

For a Si(111) surface on which arsenic is to replace hydrogen as the main passivation, the results suggest four measures.

1. Aim for a complete layer in the outermost sites. The total arsenic dose is not enough as a measure, since atoms one layer deeper count towards the dose but have four neighbours and do not form the lone-pair layer described here.
2. Set the coverage target from the permitted voltage shift through $f=C|\Delta V|/(qN)$, where $f$ is the number of remaining dangling bonds per surface site. Include those at steps and vacancies: an empty site can add three, because each of its three silicon neighbours loses a bond.
3. Limit the heat applied after the layer is formed, and measure the arsenic profile in the first 10 nm. A loss of 1% already matters.
4. Keep a hydrogen anneal available for the remaining silicon dangling bonds, and check the arsenic bonding both after the anneal and after the oxide is deposited.

The numerical output below lists the main inputs and results.

## Calculated quantities

```
Lattice constant: 0.5431 nm
Si-Si bond length: 0.2352 nm
Area of 1x1 cell: 0.1277 nm^2
Outermost atoms: 7.830e+14 cm^-2
TB levels s, p, s*: -4.2, 1.7, 6.7 eV
TB Vss, Vxx, Vxy: -8.3, 1.7, 4.6 eV
TB Vsp, Vs*p: 5.7, 5.4 eV
As level shifts s, p: -4.0, -2.0 eV
Slab layers: 20; k points: 36
Electrons per slab cell, Si / As faces: 80 / 82
Model bulk gap: 1.13 eV
Slab gap, Si faces (negative = overlap): -0.88 eV
Slab gap, As faces: 0.95 eV
Slab gap, extra electron only: 0.05 eV
Slab gap, level shift only: -1.61 eV
Outward hybrid occupation, Si: 0.95 electrons
Outward hybrid occupation, As: 1.70 electrons
Top filled level - bulk VBM, As: 0.06 eV
Top filled level - bulk VBM, extra electron only: 1.14 eV
Slab gap, As one layer deeper: -0.75 eV
Top Si hybrid occupation, As one layer deeper: 1.18 electrons
Band energy, deeper - outermost: 1.09 eV per As
HF height of As above Si neighbours: 0.0959 nm
Ideal height of Si above neighbours: 0.0784 nm
HF As-Si bond length: 0.2416 nm
HF Si-As-Si angle: 105.3 degrees
Unpaired spin on Si centre: 0.94 electrons
As cluster <S^2> after broken start: 0.0000
Occupied orbitals on As: 3 back-bond, 1 lone pair
As share of lone pair: 0.93
As shares of back-bond orbitals: 0.57, 0.55, 0.55
Largest As share of any other valence orbital: 0.01
Lone-pair centroid outside As nucleus: 0.0548 nm
Chosen Si-H, As-H, As-O: 0.148, 0.152, 0.16499999999999998 nm
HF binding of H to Si centre: 2.96 eV
HF binding of H to As centre: -1.82 eV
HF binding of O to As centre: 0.06 eV
Chosen missing As fraction: 0.001
Remaining dangling bonds: 7.83e+11 cm^-2
Equivalent oxide thickness: 1.0 nm
Gate capacitance: 3.45 uF/cm^2
Voltage shift at one charge each: 36.3 mV
Chosen As loss: 1 % over 10 nm
Donor density from lost As: 7.83e+18 cm^-3
```
